**Lowering chain of $\sqrt{\sin\theta}\,e^{i\phi/2}$ and the failure of the $l=\tfrac12$ doublet**

With $\hbar=1$, $s=\sin\theta$, $x=\cos\theta$ and $L_\pm=e^{\pm i\phi}(\pm\partial_\theta+i\cot\theta\,\partial_\phi)$, the function $f=s^{1/2}e^{i\phi/2}$ obeys $L_+f=0$ and $L^2f=\tfrac34f$, but $L_-^k(s^le^{il\phi})=P_k(x)s^{l-k}e^{i(l-k)\phi}$ with $P_k(1)=(-2)^kl(l-1)\cdots(l-k+1)$, which never vanishes for half-integer $l$. The program asserts this formula for $l=\tfrac12,1,\tfrac32,2$ and $k\le5$ against both the spherical operators and $-i\,\mathbf r\times\nabla$ applied to $(X+iY)^l$ in Cartesian coordinates $X,Y,Z$; it also asserts termination for integer $l$ only, the commutators on a generic function, and the form of the top state by integrating its differential equation. Using Gauss–Legendre quadrature, it asserts the adjointness defect $\langle L_-a|b\rangle-\langle a|L_+b\rangle=-2\pi[u^*vs]$ for $a=ue^{im\phi}$, $b=ve^{i(m-1)\phi}$, and the squared norms $N_k(\epsilon)$ of $L_-^kf$ on $\epsilon<\theta<\pi-\epsilon$. The output shows $N_0=N_1=9.8696$ on the full range, while $N_2=4\pi\cot\epsilon$ equals the boundary term and grows from 125.245 at $\epsilon=0.1$ rad to 12566.4 at $\epsilon=0.001$ rad. It further asserts that $L_x$ and $L_y$ projected on $f$ and its conjugate $\bar f$ vanish, that $\bar f$ overlaps the $l=\tfrac32$, $m=-\tfrac12$ function by $-4\pi$ with the matching Green boundary term $-12\pi$, and that $|f|^2$ has Legendre coefficient $c_2=-5\pi/32$. For contrast, the monopole operators $J_\pm=L_\pm+e^{\pm i\phi}/(2s)$ are asserted to close on $\cos(\theta/2)e^{i\phi/2}$ and $\sin(\theta/2)e^{-i\phi/2}$, with matrices equal to half the Pauli matrices.

## Check in Python

```python
# Result under test (hbar = 1, all numbers dimensionless, angles in rad):
# f = sqrt(sin th) exp(i ph/2) obeys L+ f = 0, L^2 f = 3/4 f, but L-^k f != 0 for all k:
#   L-^k (s^l e^{i l ph}) = P_k(x) s^(l-k) e^{i(l-k)ph},  s = sin th, x = cos th,
#   P_0 = 1, P_{k+1} = (1-x^2) P_k' - 2(l-k) x P_k,  P_k(1) = (-2)^k l(l-1)...(l-k+1).
# Adjointness defect for a = u e^{i m ph}, b = v e^{i(m-1)ph}:
#   <L- a|b> = <a|L+ b> - 2 pi [u* v s].
# N_k(eps) = squared norm of L-^k f on eps < th < pi-eps; fbar = conj(f); g = L- f.
# J+- = L+- + e^{+-i ph}/(2 s) are the monopole operators, which do have a doublet.
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.special import eval_legendre

th, ph, X, Y, Z, x = sp.symbols('th ph X Y Z x', real=True)
I, s, c, R, E = sp.I, sp.sin(th), sp.cos(th), sp.Rational, sp.exp
half, pi = R(1, 2), np.pi

def Lp(F, q=0):
    return sp.expand_mul(E(I*ph)*(F.diff(th) + I*c/s*F.diff(ph) + q*F/s))
def Lm(F, q=0):
    return sp.expand_mul(E(-I*ph)*(-F.diff(th) + I*c/s*F.diff(ph) + q*F/s))
def Lz(F):
    return -I*F.diff(ph)
def L2(F):
    return -((s*F.diff(th)).diff(th)/s + F.diff(ph, 2)/s**2)
def Lm_cartesian(F):
    lx = -I*(Y*F.diff(Z) - Z*F.diff(Y))
    ly = -I*(Z*F.diff(X) - X*F.diff(Z))
    return sp.expand_mul(lx - I*ly)

def num(F):
    fun = sp.lambdify((th, ph), F, 'numpy')
    return lambda t, p: fun(t, p) + 0j*t*p
rng = np.random.default_rng(1)
T, P = rng.uniform(0.3, 2.8, 25), rng.uniform(-3.0, 3.0, 25)
def size(F):
    return np.max(np.abs(num(F)(T, P)))
def val(F, t, p=0.0):
    return complex(num(F)(np.float64(t), np.float64(p)))

gx, gw = np.polynomial.legendre.leggauss(40)
def inner(A, B, eps=0.0, edges=None):
    if edges is None:
        lo = np.geomspace(eps, pi/2, 14) if eps > 0 else np.linspace(0, pi/2, 3)
        edges = np.concatenate([lo, pi - lo[-2::-1]])
    h = np.diff(edges)[:, None]/2
    t = (edges[:-1][:, None] + h*(gx + 1)).reshape(-1, 1)
    w = (h*gw).reshape(-1, 1)
    p = (2*pi*np.arange(8)/8).reshape(1, -1)   # exact for integer m differences below 8
    return np.sum(np.conj(num(A)(t, p))*num(B)(t, p)*np.sin(t)*w)*2*pi/8

# operator identities on a generic antiperiodic function
G = th*E(c)*E(I*ph/2) + sp.sin(2*th)*sp.cos(3*ph/2)
for q in (0, half):
    assert size(Lp(Lm(G, q), q) - Lm(Lp(G, q), q) - 2*Lz(G)) < 1e-10
    assert size(Lz(Lp(G, q)) - Lp(Lz(G), q) - Lp(G, q)) < 1e-10
    assert size(Lz(Lm(G, q)) - Lm(Lz(G), q) + Lm(G, q)) < 1e-10
assert size(L2(G) - Lm(Lp(G)) - Lz(Lz(G)) - Lz(G)) < 1e-10

f, fbar = sp.sqrt(s)*E(I*ph/2), sp.sqrt(s)*E(-I*ph/2)
assert size(Lp(f)) < 1e-13 and size(Lm(fbar)) < 1e-13
assert size(L2(f) - R(3, 4)*f) < 1e-12 and size(Lz(f) - f/2) < 1e-13
print("units: hbar = 1, angles in rad, all results dimensionless")
print(f"L^2 f / f at th=1 rad: {(val(L2(f), 1.0)/val(f, 1.0)).real:.6f}")
# uniqueness of the top state: integrate u' = cot(th) u / 2 from an arbitrary start
sol = solve_ivp(lambda t, u: 0.5*u/np.tan(t), (0.2, 2.9), [1.7], rtol=1e-11, atol=1e-13)
ratio = sol.y[0]/np.sqrt(np.sin(sol.t))
assert np.ptp(ratio) < 1e-8

# lowering chains: recursion formula against spherical and Cartesian operators
chain, poly = {}, {}
pts = (np.sin(T)*np.cos(P), np.sin(T)*np.sin(P), np.cos(T))
for l in (half, R(1), R(3, 2), R(2)):
    F, C, Pk = s**l*E(I*l*ph), (X + I*Y)**l, sp.Integer(1)
    chain[l], poly[l] = [F], [Pk]
    for k in range(1, 6):
        Pk = sp.expand((1 - x**2)*Pk.diff(x) - 2*(l - k + 1)*x*Pk)
        F, C = Lm(F), Lm_cartesian(C)
        closed = Pk.subs(x, c)*s**(l - k)*E(I*(l - k)*ph)
        cv = sp.lambdify((X, Y, Z), C, 'numpy')(pts[0] + 0j, pts[1] + 0j, pts[2] + 0j)
        scale = 1 + size(closed)
        assert np.max(np.abs(cv - num(closed)(T, P))) < 1e-9*scale
        assert size(F - closed) < 1e-9*scale
        assert size(Lp(F) - k*(2*l - k + 1)*chain[l][-1]) < 1e-8*scale
        assert Pk.subs(x, 1) == (-2)**k*sp.ff(l, k)
        if l.is_integer and k > 2*l:
            assert np.max(np.abs(cv)) < 1e-10
        else:
            assert np.max(np.abs(cv)) > 0.1
        chain[l].append(F)
        poly[l].append(Pk)
ch = chain[half]
g = ch[1]
assert size(g + c/sp.sqrt(s)*E(-I*ph/2)) < 1e-12
assert size(ch[2] + s**R(-3, 2)*E(-3*I*ph/2)) < 1e-11
assert size(ch[3] + 3*c*s**R(-5, 2)*E(-5*I*ph/2)) < 1e-10
assert size(L2(ch[2]) - R(3, 4)*ch[2]) < 1e-9
print(f"sample point th = pi/3 = {pi/3:.6f} rad, ph = 0, sin th = {np.sin(pi/3):.6f}")
for k in range(6):
    print(f"l=1/2 k={k}: L-^k f = {val(ch[k], pi/3).real:.6f}, P_k = {poly[half][k]},"
          f" P_k(1) = {poly[half][k].subs(x, 1)}")
for t in (pi/3, pi/4):
    r = (val(g, t)/val(fbar, t)).real
    assert abs(r + 1/np.tan(t)) < 1e-12
    print(f"g/fbar at th = {t:.6f} rad: {r:.6f}")

# norms where they are finite: ratio k(2l-k+1)
for l in chain:
    kmax = int(2*l) if l.is_integer else int(l + half)
    N = [inner(chain[l][k], chain[l][k]).real for k in range(kmax + 1)]
    rat = [N[k]/N[k - 1] for k in range(1, kmax + 1)]
    for k, r in enumerate(rat, 1):
        assert abs(r - float(k*(2*l - k + 1))) < 1e-9
    print(f"l={l}: N_0 = {N[0]:.6f}, ratios N_k/N_(k-1) =", " ".join(f"{r:.6f}" for r in rat))
N0, N1 = inner(f, f).real, inner(g, g).real
assert abs(N0 - pi**2) < 1e-10 and abs(N1 - pi**2) < 1e-10
print(f"l=1/2: N_0 = {N0:.6f}, N_1 = {N1:.6f}")

# adjointness defect on generic functions and an asymmetric interval
def boundary(A, B, t1, t2):
    end = lambda t: np.conj(val(A, t))*val(B, t)*np.sin(t)
    return -2*pi*(end(t2) - end(t1))
A, B = (E(th) + I*th)*E(I*ph/2), (th**2 + 1)*E(-I*ph/2)
ed = np.linspace(0.3, 2.5, 5)
defect = inner(Lm(A), B, edges=ed) - inner(A, Lp(B), edges=ed)
assert abs(defect - boundary(A, B, 0.3, 2.5)) < 1e-9 and abs(defect) > 10
for eps in (0.1, 0.01, 0.001):
    N2, N3 = inner(ch[2], ch[2], eps).real, inner(ch[3], ch[3], eps).real
    alg = abs(inner(g, Lp(ch[2]), eps))
    b1 = boundary(f, g, eps, pi - eps).real
    b2 = boundary(g, ch[2], eps, pi - eps).real
    assert alg < 1e-10*N2 and abs(N2/b2 - 1) < 1e-9
    assert abs(N2*np.tan(eps)/(4*pi) - 1) < 1e-9
    assert abs(N3*np.tan(eps)**3/(12*pi) - 1) < 1e-9
    assert abs(inner(g, g, eps).real - inner(f, f, eps).real - b1) < 1e-9
    print(f"eps={eps} rad: boundary step 1 = {b1:.6f}, N_2 = {N2:.3f}, boundary step 2 = {b2:.3f}")
    print(f"eps={eps} rad: |<g|L+L-g>| = {alg:.6f}, N_3 = {N3:.6e}")
# leading divergence; relative corrections are O(eps)
eps = 1e-3
for l in (half, R(3, 2)):
    for k in range(int(l + R(3, 2)), 6):
        lead = 4*pi*float(poly[l][k].subs(x, 1))**2*eps**float(2*(l - k) + 2)/float(2*(k - l) - 2)
        assert abs(inner(chain[l][k], chain[l][k], eps).real/lead - 1) < 1e-2
N33 = inner(chain[R(3, 2)][3], chain[R(3, 2)][3], eps).real
print(f"l=3/2 k=3 (m=-3/2): P_3(1) = {poly[R(3, 2)][3].subs(x, 1)}, N(eps=0.001) = {N33:.1f}")

# projected Lx, Ly: zero for {f, fbar}, Pauli/2 for the monopole doublet
def projected(basis, q):
    n = [np.sqrt(inner(b, b).real) for b in basis]
    mat = lambda op: np.array([[inner(a, op(b, q))/(n[i]*n[j]) for j, b in enumerate(basis)]
                               for i, a in enumerate(basis)])
    mp_, mm_ = mat(Lp), mat(Lm)
    return (mp_ + mm_)/2, (mp_ - mm_)/2j
mx, my = projected([f, fbar], 0)
assert np.max(np.abs(mx)) < 1e-11 and np.max(np.abs(my)) < 1e-11
print(f"span(f,fbar): max|Lx_ij| = {np.max(np.abs(mx)):.6f}, max|Ly_ij| = {np.max(np.abs(my)):.6f}")
up, dn = sp.cos(th/2)*E(I*ph/2), sp.sin(th/2)*E(-I*ph/2)
assert size(Lp(up, half)) < 1e-12 and size(Lm(dn, half)) < 1e-12
assert size(Lm(up, half) - dn) < 1e-12 and size(Lp(dn, half) - up) < 1e-12
jx, jy = projected([up, dn], half)
assert np.allclose(jx, [[0, .5], [.5, 0]], atol=1e-11)
assert np.allclose(jy, [[0, -.5j], [.5j, 0]], atol=1e-11)
print(f"monopole doublet: Jx_12 = {jx[0, 1].real:.6f}, Im Jy_21 = {jy[1, 0].imag:.6f}")

# map w = sqrt(s) u on a generic w, then non-orthogonality of l=1/2 and l=3/2
w = th**2*sp.cos(3*th) + 1
U = w/sp.sqrt(s)*E(I*ph/2)
assert size(L2(U) - (-w.diff(th, 2) - w/4)/sp.sqrt(s)*E(I*ph/2)) < 1e-10
assert size(Lm(U) + w.diff(th)/sp.sqrt(s)*E(-I*ph/2)) < 1e-10
b = chain[R(3, 2)][2]
assert size(b - 3*sp.cos(2*th)/sp.sqrt(s)*E(-I*ph/2)) < 1e-11
assert size(L2(b) - R(15, 4)*b) < 1e-10
ov, Nb = inner(fbar, b).real, inner(b, b).real
ua, ub = fbar.subs(ph, 0), b.subs(ph, 0)
W = s*(ua*ub.diff(th) - ua.diff(th)*ub)
green = (-2*pi*(val(W, pi - 1e-5) - val(W, 1e-5))).real   # cutoff error O(1e-10)
assert abs(ov + 4*pi) < 1e-10 and abs((15/4 - 3/4)*ov - green) < 1e-7
print(f"<fbar|b> = {ov:.6f}, <b|b> = {Nb:.6f}, normalised overlap = {ov/np.sqrt(N0*Nb):.6f}")
print(f"(15/4-3/4)<fbar|b> = {3*ov:.6f}, Green boundary term = {green:.6f}")

# Legendre content of the densities
def coeff(F, n):
    return (2*n + 1)/(4*pi)*inner(F, F*sp.legendre(n, c)).real
cf = [coeff(f, n) for n in range(5)]
cu = [coeff(up, n) for n in range(5)]
assert abs(cf[0] - pi/4) < 1e-11 and abs(cf[2] + 5*pi/32) < 1e-11
assert max(abs(v) for v in cu[2:]) < 1e-11
assert np.allclose(sum(cu[n]*eval_legendre(n, np.cos(T)) for n in (0, 1)), np.cos(T/2)**2)
print(f"|f|^2: c0 = {cf[0]:.6f}, c2 = {cf[2]:.6f}, c4 = {cf[4]:.6f}")
print(f"monopole top state density: c0 = {cu[0]:.6f}, c1 = {cu[1]:.6f}, |c2| = {abs(cu[2]):.6f}")
print("checks complete")
```

Output:

```
units: hbar = 1, angles in rad, all results dimensionless
L^2 f / f at th=1 rad: 0.750000
sample point th = pi/3 = 1.047198 rad, ph = 0, sin th = 0.866025
l=1/2 k=0: L-^k f = 0.930605, P_k = 1, P_k(1) = 1
l=1/2 k=1: L-^k f = -0.537285, P_k = -x, P_k(1) = -1
l=1/2 k=2: L-^k f = -1.240806, P_k = -1, P_k(1) = -1
l=1/2 k=3: L-^k f = -2.149140, P_k = -3*x, P_k(1) = -3
l=1/2 k=4: L-^k f = -9.926452, P_k = -12*x**2 - 3, P_k(1) = -15
l=1/2 k=5: L-^k f = -57.310396, P_k = -60*x**3 - 45*x, P_k(1) = -105
g/fbar at th = 1.047198 rad: -0.577350
g/fbar at th = 0.785398 rad: -1.000000
l=1/2: N_0 = 9.869604, ratios N_k/N_(k-1) = 1.000000
l=1: N_0 = 8.377580, ratios N_k/N_(k-1) = 2.000000 2.000000
l=3/2: N_0 = 7.402203, ratios N_k/N_(k-1) = 3.000000 4.000000
l=2: N_0 = 6.702064, ratios N_k/N_(k-1) = 4.000000 6.000000 6.000000 4.000000
l=1/2: N_0 = 9.869604, N_1 = 9.869604
eps=0.1 rad: boundary step 1 = -1.248276, N_2 = 125.245, boundary step 2 = 125.245
eps=0.1 rad: |<g|L+L-g>| = 0.000000, N_3 = 3.732313e+04
eps=0.01 rad: boundary step 1 = -0.125655, N_2 = 1256.595, boundary step 2 = 1256.595
eps=0.01 rad: |<g|L+L-g>| = 0.000000, N_3 = 3.769534e+07
eps=0.001 rad: boundary step 1 = -0.012566, N_2 = 12566.366, boundary step 2 = 12566.366
eps=0.001 rad: |<g|L+L-g>| = 0.000000, N_3 = 3.769907e+10
l=3/2 k=3 (m=-3/2): P_3(1) = 3, N(eps=0.001) = 113363.4
span(f,fbar): max|Lx_ij| = 0.000000, max|Ly_ij| = 0.000000
monopole doublet: Jx_12 = 0.500000, Im Jy_21 = 0.500000
<fbar|b> = -12.566371, <b|b> = 88.826440, normalised overlap = -0.424413
(15/4-3/4)<fbar|b> = -37.699112, Green boundary term = -37.699112
|f|^2: c0 = 0.785398, c2 = -0.490874, c4 = -0.110447
monopole top state density: c0 = 0.500000, c1 = 0.500000, |c2| = 0.000000
checks complete
```
